QUESTION: Where does the extra term in the generalized Laplace equation come from, and what replaces it for a liquid thread?

A small droplet sits in its own vapour. The interface has a finite width, so I can place the mathematical surface that separates "liquid" from "vapour" at various radii R. For the pressure difference I have found the formula

Δp = 2γ(R)/R + [dγ/dR]

with square brackets around the derivative. What is being varied in that derivative? How does γ depend on R, and at which radius does the bracket vanish? How much work does it take to form the droplet? Finally, what are the corresponding formulas for a long cylindrical thread, such as a metal line that has melted?

ANSWER

The bracket describes a change in bookkeeping: the mathematical surface moves while the fluid stays as it is. The grand potential of the fluid cannot change in such a move, and this fixes the function γ(R) once the pressure difference and the work of formation are given. The droplet comes first, then the thread.

1. Premises and conventions

(a) The fluid has one component. It is in equilibrium at uniform temperature T and chemical potential μ, with no external field. Equilibrium here means that the grand potential Ω is stationary; stability is not assumed.

(b) pₗ and pᵥ are the pressures of homogeneous bulk liquid and homogeneous bulk vapour at the same T and μ. The pressure difference is Δp = pₗ − pᵥ, liquid minus vapour, and I take Δp > 0.

(c) A homogeneous phase of volume V has the grand potential −pV.

(d) The container has volume V. Its walls are far enough from the droplet that the fluid next to them is the homogeneous vapour. Wall contributions are then the same with and without the droplet, and I leave them out of both grand potentials.

(e) W is the grand potential of the container with the droplet minus that of the container filled with vapour, at the same T, μ and V. This is the reversible work of forming the droplet under these conditions. I take W > 0.

Now draw a sphere of radius R concentric with the droplet. Pretend that bulk liquid fills it and bulk vapour fills the rest. Whatever is missing from Ω is assigned to the surface, and this defines γ(R):

Ω = −pₗ (4π/3)R³ − pᵥ [V − (4π/3)R³] + 4πR² γ(R).   (1)

The definition does not require the centre of the droplet to have the properties of bulk liquid. The pressure pₗ is fixed by T and μ through premise (b).

2. The notional change of radius

Replace R by R + dR in (1) and leave the fluid alone. Then Ω, V, T and μ stay fixed. Because pₗ and pᵥ depend on T and μ, they stay fixed too. Square brackets mark derivatives taken in this way. Differentiating (1) gives

0 = −4πR² Δp + 8πR γ(R) + 4πR² [dγ/dR].

The first term comes from the two volumes, the second from the area and the third from γ. Division by 4πR² yields the generalized Laplace equation:

Δp = 2γ(R)/R + [dγ/dR].   (2)

It holds for every radius R > 0 whose sphere fits into the container.

3. The function γ(R) for the droplet

Multiply (2) by R². The right-hand side becomes 2Rγ + R²[dγ/dR], which is the derivative of R²γ:

[d(R²γ)/dR] = Δp R².

Since Δp is constant in this variation, integration gives

R² γ(R) = Δp R³/3 + C.

The constant C follows from W. The container filled with vapour has Ω = −pᵥV. Subtracting this from (1) leaves

W = 4πR² γ(R) − (4π/3)R³ Δp,   (3)

so C = W/(4π), and

γ(R) = W/(4πR²) + Δp R/3.   (4)

The first term falls with R and the second rises. The derivative is

[dγ/dR] = −W/(2πR³) + Δp/3.

It vanishes at one positive radius, Rₛ, given by

Rₛ³ = 3W/(2πΔp).   (5)

The sphere of this radius is called the surface of tension, and γₛ = γ(Rₛ) is the tension that belongs to it. With the bracket equal to zero, (2) takes the familiar form

Δp = 2γₛ/Rₛ.   (6)

Now eliminate W and Δp from (4). Equation (5) gives W = (2π/3)Δp Rₛ³, and inserting (6) turns this into W = (4π/3)Rₛ²γₛ. Hence

γ(R) = γₛ [ Rₛ²/(3R²) + 2R/(3Rₛ) ].   (7)

To see that Rₛ is a minimum, subtract γₛ and factor the result:

γ(R) − γₛ = γₛ (R − Rₛ)² (2R + Rₛ) / (3R²Rₛ).

Every factor on the right is positive except the square, which is zero at R = Rₛ. The surface of tension therefore gives the smallest γ of all choices of R.

4. The work of forming the droplet

The work has already appeared. Using Rₛ = 2γₛ/Δp, it can be written in two ways:

W = (4π/3) Rₛ² γₛ = 16π γₛ³ / (3Δp²).   (8)

This is one third of area times tension, both taken at the surface of tension. The area term in (3) contributes 4πRₛ²γₛ, and the volume term takes back two thirds of it.

5. The thread

Consider a straight thread of circular cross-section that is uniform along its axis. Take a piece of length L with periodic boundary conditions along the axis, so that there are no end faces. The other premises carry over, with the thread in place of the droplet. Let w = W/L be the work of formation per length.

A coaxial cylinder of radius R encloses the volume πR²L and has the lateral area 2πRL. The definition of γ(R) becomes

Ω = −pₗ πR²L − pᵥ (V − πR²L) + 2πRL γ(R).   (9)

Move the cylinder notionally at fixed L:

0 = −2πRL Δp + 2πL γ(R) + 2πRL [dγ/dR].

Division by 2πRL gives the generalized Laplace equation of the thread:

Δp = γ(R)/R + [dγ/dR].   (10)

The factor 2 of the droplet has become 1, because the lateral area of the cylinder grows as R and that of the sphere as R².

Next, subtract the grand potential −pᵥV of the vapour from (9) and divide by L:

w = 2πR γ(R) − πR² Δp.   (11)

Solving for γ(R),

γ(R) = w/(2πR) + Δp R/2.   (12)

The bracket is [dγ/dR] = −w/(2πR²) + Δp/2. It vanishes at

Rₛ² = w/(πΔp).   (13)

At this radius (10) reduces to

Δp = γₛ/Rₛ,   (14)

and (13) with (14) gives the work per length,

w = πΔp Rₛ² = π Rₛ γₛ = π γₛ²/Δp.   (15)

This is half of area times tension, where the droplet had one third. Inserting (14) and (15) into (12) yields

γ(R) = (γₛ/2) ( Rₛ/R + R/Rₛ ).   (16)

The minimum can again be read off from a square:

γ(R) − γₛ = γₛ (R − Rₛ)² / (2R Rₛ).   (17)

The bracket itself is

[dγ/dR] = (γₛ/2) ( 1/Rₛ − Rₛ/R² ),   (18)

negative for R < Rₛ and positive for R > Rₛ. Comparing (6) with (14) shows that, at equal Δp and equal γₛ, the surface of tension of the droplet has twice the radius of that of the thread.

6. Seeing the cancellation locally

Suppose that Ω of the thread is the volume integral of a continuous density ω(r), where r is the distance from the axis, and that ω(r) equals −pᵥ far from the thread. Then

w = ∫₀^∞ 2πr [ω(r) + pᵥ] dr,

where the upper limit may be ∞ because the integrand is zero in the homogeneous vapour. According to (11), 2πRγ(R) = w + πR²Δp. Write πR²Δp as the integral of 2πrΔp from 0 to R and use pᵥ + Δp = pₗ:

2πR γ(R) = ∫₀^R 2πr [ω(r) + pₗ] dr + ∫_R^∞ 2πr [ω(r) + pᵥ] dr.

So γ(R) collects the excess over bulk liquid inside the cylinder and the excess over bulk vapour outside it. Differentiate with respect to R. The two limits of integration contribute

2πR [ω(R) + pₗ] − 2πR [ω(R) + pᵥ] = 2πR Δp.

The local value ω(R) cancels. What remains is [d(Rγ)/dR] = RΔp, which is (10) multiplied by R. The shape of the profile thus enters γ(R) through the single number w.

7. What is special about the surface of tension

Replace the thread by a membrane model: a sharp cylinder of variable radius R, filled with bulk liquid, whose tension is held at the constant value γₛ. Its work of formation per length is

f(R) = 2πR γₛ − πR² Δp.

Here R is a real change of size and no longer a change of bookkeeping. The derivative f′(R) = 2πγₛ − 2πRΔp vanishes at R = γₛ/Δp, which is Rₛ by (14). The value there is f(Rₛ) = πγₛ²/Δp, which is w by (15). The membrane with tension γₛ at Rₛ therefore reproduces both the pressure difference and the work of formation.

Suppose instead that the constant tension is γ(R₁), taken from some other radius R₁. The membrane is then in equilibrium at γ(R₁)/Δp and has the work πγ(R₁)²/Δp. By (17), γ(R₁) exceeds γₛ, so this work is larger than w.

Since f″ = −2πΔp is negative, the stationary point is a maximum of f. In the membrane model, the equilibrium is unstable against a uniform change of radius at fixed T and μ.

8. The bracket is not the size dependence of the tension

A different derivative compares physically different threads. Keep T fixed, change μ, and let the thread pass to the neighbouring equilibrium state. Now Δp changes, and Rₛ, γₛ and w can change too.

Let ρₗ and ρᵥ be the number densities of the two bulk phases, with Δρ = ρₗ − ρᵥ > 0. Let n be the number of atoms per length in the container with the thread, minus the number per length in the container filled with vapour. For equilibrium states at fixed T, V and L we have dΩ = −N dμ, where N is the number of atoms. For each bulk phase at fixed T, dp = ρ dμ. Therefore

dw/dμ = −n   and   dΔp/dμ = Δρ.

Differentiate w = πγₛ²/Δp and replace γₛ/Δp by Rₛ:

dw/dμ = 2πRₛ dγₛ/dμ − πRₛ² Δρ.

Setting this equal to −n gives the Gibbs adsorption equation for the surface of tension:

dγₛ/dμ = −Γₛ,   with Γₛ = (n − πRₛ²Δρ)/(2πRₛ).   (19)

Γₛ is the number of excess atoms per area when the dividing surface lies at Rₛ.

To turn this into a dependence on size, define the length δ = Γₛ/Δρ. Then dγₛ = −δ dΔp. With Δp = γₛ/Rₛ this reads

dγₛ = −δ ( dγₛ/Rₛ − γₛ dRₛ/Rₛ² ).

Collect the terms with dγₛ and divide by γₛ. For Rₛ + δ ≠ 0,

d ln γₛ / d ln Rₛ = δ/(Rₛ + δ).   (20)

This physical derivative vanishes when Γₛ = 0. The notional derivative [dγ/dR] vanishes at R = Rₛ whatever Γₛ is. A thread can therefore have a tension that depends on its size and still obey Δp = γₛ/Rₛ without any additional term.

9. Numerical illustration: a thread of molten wiring metal

Take a model thread of liquid metal in equilibrium with its vapour. Its tension γₛ = 1.2 N/m and its radius Rₛ = 10 nm, both referring to the surface of tension, are assumed values. Equation (14) gives the pressure difference

Δp = γₛ/Rₛ = 120.00 MPa,

and (15) gives the work of formation per length

w = πRₛγₛ = 235.3 eV/nm.

Now describe the same thread with a dividing surface placed at R = 8 nm or at R = 12 nm. Equations (16) and (18) supply the two terms of the generalized Laplace equation.

At R = 8 nm:
γ(R) = 1.230 N/m
γ(R)/R = 153.75 MPa
[dγ/dR] = -33.75 MPa
sum = 120.00 MPa

At R = 12 nm:
γ(R) = 1.220 N/m
γ(R)/R = 101.67 MPa
[dγ/dR] = 18.33 MPa
sum = 120.00 MPa

Both sums return Δp. Without the bracket, the pressure difference would come out too large by 28.1 percent at the smaller radius and too small by 15.3 percent at the larger one.

The work of formation passes the same test. In (11), the area term 2πRγ(R) and the volume term πR²Δp both depend on the choice of R, but their difference does not:

R = 8 nm: 385.9 − 150.6 = 235.3 eV/nm
R = 12 nm: 574.1 − 338.8 = 235.3 eV/nm

Both lines agree with w = πRₛγₛ.